# How negative compressibility raises a gated layer's capacitance without instability: a numerical check

```python
"""Result under test: a 2D electron layer facing a metal gate has total inverse
capacitance K = 4*pi*d + dmu_L/dn. A negative dmu_L/dn raises C above its
geometric value, and the uniform charge mode is stable while K > 0.
Finite-wavevector stability needs K(q) > 0 as well.
Symbols: n density, d gate distance, kF Fermi wavevector, v(q) interaction
including gate images, mu_L chemical potential without the mean electrostatic
term. Effective atomic units inside: length a = kappa*a0/m, energy Ha*m/kappa^2.
Lengths K/(4*pi) are printed in nm. The layer is spin-unpolarised."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1
from pyscf.dft import libxc

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(200)
t = (nodes + 1) * pi / 4          # angle from 0 to pi/2
wt = weights * pi / 4


def fermi_k(n):
    return np.sqrt(2 * pi * n)


def interaction(q, d):
    return -2 * pi * np.expm1(-2 * q * d) / q


def layer_energy(n, d_image):
    """Kinetic plus exchange energy per area; exchange from disc overlap."""
    kf = fermi_k(n)
    q = 2 * kf * np.sin(t)
    overlap = 2 * kf**2 * (pi / 2 - t - np.sin(t) * np.cos(t))
    integrand = q * interaction(q, d_image) * overlap * 2 * kf * np.cos(t)
    return pi * n**2 / 2 - np.sum(wt * integrand) / (8 * pi**3)


def exchange_slope(n, d_image):
    q = 2 * fermi_k(n) * np.sin(t)
    return -2 / pi * np.sum(wt * np.sin(t)**2 * interaction(q, d_image))


def curvature(f, n):
    h = 0.02 * n
    return (-f(n + 2*h) + 16*f(n + h) - 30*f(n)
            + 16*f(n - h) - f(n - 2*h)) / (12 * h**2)


def total_energy(n, d, d_image):
    return 2 * pi * d * n**2 + layer_energy(n, d_image)


def patch_cost(f, n, fraction=0.1):
    return (f(n*(1 + fraction)) + f(n*(1 - fraction))) / 2 - f(n)


# Example inputs: rough GaAs-like values
mass, kappa = 0.067, 12.9
density_cm2, gap_nm, temperature = 1e10, 50.0, 0.3
thin_nm, well_nm, barrier_ev = 3.0, 15.0, 0.25
metal_density = 6e28              # rough free-electron density, m^-3
a = sc.value('Bohr radius') * 1e9 * kappa / mass
hartree = sc.value('Hartree energy in eV') * mass / kappa**2
n0 = density_cm2 * 1e-14 * a**2
d0, d_thin = gap_nm / a, thin_nm / a
kf0 = fermi_k(n0)
rs = 1 / np.sqrt(pi * n0)
to_nm = a / (4 * pi)

# Exchange energy from the real-space pair function of a Slater determinant


def pair_integrand(r):
    x = kf0 * r
    return (1 - r / np.sqrt(r*r + 4*d0*d0)) * (2 * j1(x) / x)**2


pair_value = quad(pair_integrand, 1e-10, 300 / kf0, limit=2000)[0]
exchange_real = -n0**2 / 4 * 2 * pi * pair_value
exchange_disc = layer_energy(n0, d0) - pi * n0**2 / 2
assert abs(exchange_real / exchange_disc - 1) < 1e-5

# Energy curvature against the slope formulas, with and without images
for n in (0.1 * n0, n0, 10 * n0):
    bare = curvature(lambda x: layer_energy(x, np.inf), n)
    assert abs(bare - (pi - np.sqrt(2 / (pi * n)))) < 1e-4 * (1 + abs(bare))
    for d in (0.05, d_thin, 1.0, d0, 20.0):
        num = curvature(lambda x: layer_energy(x, d), n)
        assert abs(num - pi - exchange_slope(n, d)) < 1e-4 * (1 + abs(num))
        assert num + 4 * pi * d > pi + 2 * pi * d
n_sign = brentq(lambda x: curvature(lambda y: layer_energy(y, np.inf), x),
                0.01, 0.5)
assert abs(n_sign - 2 / pi**3) < 1e-5

# Capacitance from its definition: minimise at two voltages
K_gated = 4 * pi * d0 + pi + exchange_slope(n0, d0)
K_bare = 4 * pi * d0 + pi - np.sqrt(2 / (pi * n0))
step = 1e-3 * n0
volt = (total_energy(n0 + step, d0, d0)
        - total_energy(n0 - step, d0, d0)) / (2 * step)
dv = 0.01 * K_gated * n0


def equilibrium(v):
    res = minimize_scalar(lambda x: total_energy(x, d0, d0) - v * x,
                          bounds=(0.3 * n0, 3 * n0), method='bounded',
                          options={'xatol': 1e-11})
    return res.x


response = (equilibrium(volt + dv) - equilibrium(volt - dv)) / (2 * dv)
assert abs(response * K_gated - 1) < 2e-3
assert 0 < K_gated < 4 * pi * d0

# Splitting into two wide patches: stability of the uniform charge mode, and
# the thin-gap artefact of ungated exchange
cost_layer = patch_cost(lambda x: layer_energy(x, d0), n0)
cost_total = patch_cost(lambda x: total_energy(x, d0, d0), n0)
thin_bare = patch_cost(lambda x: total_energy(x, d_thin, np.inf), n0)
thin_gated = patch_cost(lambda x: total_energy(x, d_thin, d_thin), n0)
assert cost_layer < 0 < cost_total
assert thin_bare < 0 < thin_gated
K_thin_bare = 4 * pi * d_thin + pi - np.sqrt(2 / (pi * n0))
K_thin_gated = 4 * pi * d_thin + pi + exchange_slope(n0, d_thin)

# Gate-screened interaction from a finite-difference Poisson problem
q_test, d_test, far, h = 0.5, 2.0, 30.0, 0.005
size = int(round((far + d_test) / h)) - 1
band = np.ones((3, size)) / h**2
band[1] = -2 / h**2 - q_test**2
source = np.zeros(size)
site = int(round(far / h)) - 1
source[site] = -4 * pi / h
potential = solve_banded((1, 1), band, source)[site]
assert abs(potential / interaction(q_test, d_test) - 1) < 1e-4


# Static density response of free electrons
def chi0(q, kf):
    ratio = np.minimum(1.0, 2 * kf / q)
    return np.where(q <= 2*kf, 1.0, 1 - np.sqrt(1 - ratio**2)) / pi


def half_chord(x):
    return np.sqrt(max(0.0, 1 - x * x))


inside = quad(half_chord, -1, 1, weight='cauchy', wvar=-0.5, limit=500)[0]
outside = quad(lambda x: half_chord(x) / (x + 1.5), -1, 1, limit=500)[0]
assert abs(2 / pi**2 * inside - chi0(1.0, 1.0)) < 1e-4
assert abs(2 / (3 * pi**2) * outside - chi0(3.0, 1.0)) < 1e-4

# Charge stability at finite wavevector with a local exchange kernel. In full
# Hartree-Fock the exchange is stronger near 2kF, so this overstates the margin.
f_x = exchange_slope(n0, d0)
q_grid = 2 * kf0 * np.linspace(0.001, 10, 10000)
K_q = interaction(q_grid, d0) + 1 / chi0(q_grid, kf0) + f_x
lowest = np.argmin(K_q)
q_fail = brentq(lambda q: interaction(q, d0) + pi + f_x, 1e-3, 100)
K_at_fail = interaction(q_fail, d0) + 1 / chi0(q_fail, kf0) + f_x
assert K_q.min() > 0 and q_fail > 2 * kf0 and K_at_fail > 0


# Classical triangular crystal of charges with their gate images
def crystal_shells(m):
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    r = np.sqrt((i * i + i * j + j * j).astype(float)).ravel()
    cut = 0.86 * m
    return r[(r > 0) & (r < cut)], cut


def crystal_energy(n, d, shells):
    spacing = np.sqrt(2 / (np.sqrt(3) * n))
    r, cut = shells[0] * spacing, shells[1] * spacing
    pair = np.sum(1 / r - 1 / np.sqrt(r * r + 4 * d * d))
    tail = 2 * pi * n * 4 * d * d / (np.sqrt(cut**2 + 4*d*d) + cut)
    return n / 2 * (pair + tail)


def crystal_K(n, d, shells):
    spacing = np.sqrt(2 / (np.sqrt(3) * n))
    r, cut = shells[0] * spacing, shells[1] * spacing
    terms = (1 - (1 + 4 * d * d / r**2)**-2.5) / r
    return 3 / (8 * n) * (terms.sum() + 20 * pi * n * d * d / cut)


shells, small_shells = crystal_shells(300), crystal_shells(150)
crystal = {}
for n in (n0, 0.1 * n0):
    crystal[n] = crystal_K(n, d0, shells)
    num = curvature(lambda x: crystal_energy(x, d0, shells), n)
    assert abs(num / crystal[n] - 1) < 1e-3 and num > 0
crystal_shift = crystal_K(n0, d0, small_shells) - crystal[n0]
assert abs(crystal_shift / crystal[n0]) < 1e-3
assert 4 * pi * d0 / crystal[0.1 * n0] > 2


# Correlation and spin polarisation of the ungated layer
def functional(name, n, polarised=False):
    if polarised:
        rho = np.array([[n * (1 - 1e-9)], [n * 1e-9]])
        return np.ravel(libxc.eval_xc(name, rho, spin=1, deriv=1)[0])[0]
    rho = np.array([n])
    return np.ravel(libxc.eval_xc(name, rho, spin=0, deriv=1)[0])[0]


X2D, C2D = 'LDA_X_2D', 'LDA_C_2D_AMGB'
bare_exchange = (layer_energy(n0, np.inf) - pi * n0**2 / 2) / n0
assert abs(functional(X2D, n0) / bare_exchange - 1) < 1e-5
K_corr = curvature(lambda x: x * functional(C2D, x), n0)
spin_hf = pi * n0 / 2 + functional(X2D, n0, True) - functional(X2D, n0)
spin_gap = spin_hf + functional(C2D, n0, True) - functional(C2D, n0)
assert K_gated + K_corr > 0
assert spin_hf < 0 < spin_gap


# Finite thickness: ground state of a hard-wall well
def thick_lengths(points):
    w = well_nm / a
    z = ((np.arange(points) + 0.5) / points - 0.5) * w
    rho = np.cos(pi * z / w)**2
    rho /= rho.sum()
    separation = np.abs(z[:, None] - z[None, :])
    hartree_d = d0 - rho @ separation @ rho / 2
    slope = 0.0
    for angle, weight in zip(t[::1], wt):
        q = 2 * kf0 * np.sin(angle)
        form = rho @ np.exp(-q * separation) @ rho
        image = np.exp(-2 * q * d0) * (rho @ np.cosh(q * z))**2
        slope -= 2/pi * weight * np.sin(angle)**2 * 2*pi/q * (form - image)
    return hartree_d * a, slope * to_nm


thick_d, thick_x = thick_lengths(240)
coarse_d, coarse_x = thick_lengths(120)
thick_shift = max(abs(thick_d - coarse_d), abs(thick_x - coarse_x))
assert thick_shift < 0.01
thick_L = thick_d + pi * to_nm + thick_x
assert 0 < thick_L < thick_d

# Deformation of the well state by the mean field of the layer
w = well_nm / a
points = 300
hz = w / (points + 1)
z = (np.arange(points) + 1) * hz - w / 2
H = (np.diag(np.full(points, 1 / hz**2))
     - np.diag(np.full(points - 1, 0.5 / hz**2), 1)
     - np.diag(np.full(points - 1, 0.5 / hz**2), -1))
levels, states = np.linalg.eigh(H)
dipoles = states[:, 1:].T @ (z * states[:, 0])
polarisability = 2 * np.sum(dipoles**2 / (levels[1:] - levels[0]))
deform_nm = -12 * pi**2 * polarisability * n0 * to_nm

# Other neglected effects
fermi_ev = pi * n0 * hartree
thermal = (sc.k * temperature / sc.e / fermi_ev)**2
metal_fermi = sc.hbar**2 * (3*pi**2*metal_density)**(2/3) / (2*sc.m_e)
screen_m = np.sqrt(2 * sc.epsilon_0 * metal_fermi
                   / (3 * metal_density * sc.e**2))
gate_nm = kappa * screen_m * 1e9
decay = np.sqrt(2 * mass * sc.m_e * barrier_ev * sc.e) / sc.hbar
tunnel_exponent = 2 * decay * gap_nm * 1e-9
field = sc.e * density_cm2 * 1e4 / (kappa * sc.epsilon_0) * 1e-8


def cap(length_nm):
    return kappa * sc.epsilon_0 / (length_nm * 1e-9) * 100


area_unit = hartree / a**2 * 1e9   # meV per square micrometre
L_gated, L_bare = K_gated * to_nm, K_bare * to_nm
print(f'inputs: mass {mass} m_e, kappa {kappa}, T {temperature} K')
print(f'inputs: n {density_cm2:.1e} cm^-2, d {gap_nm:.1f} nm')
print(f'effective Bohr radius {a:.3f} nm')
print(f'effective Hartree {hartree:.6f} eV')
print(f'rs {rs:.3f}; kF*d {kf0*d0:.3f}; Fermi energy {fermi_ev:.6f} eV')
print(f'ungated sign-change density {n_sign/a**2*1e14:.3e} cm^-2')
print(f'kinetic length {pi*to_nm:.3f} nm')
print(f'exchange length, ungated {(K_bare-4*pi*d0-pi)*to_nm:.3f} nm')
print(f'exchange length, gated {f_x*to_nm:.3f} nm')
print(f'total length, ungated exchange {L_bare:.3f} nm')
print(f'total length, gated exchange {L_gated:.3f} nm')
print(f'geometric capacitance {cap(gap_nm):.4f} uF/cm2')
print(f'total capacitance, gated exchange {cap(L_gated):.4f} uF/cm2')
print(f'C/C_geo, gated exchange {gap_nm/L_gated:.4f}')
print(f'C/C_geo from voltage minimisation {response*4*pi*d0:.4f}')
print('density series with gated exchange:')
for factor in (0.1, 0.5, 1, 3, 10):
    n = factor * n0
    length = gap_nm + (pi + exchange_slope(n, d0)) * to_nm
    print(f'  n {factor*density_cm2:.1e} cm^-2: L {length:.3f} nm, '
          f'C/C_geo {gap_nm/length:.4f}')
print('10 percent patch modulation, energy change:')
print(f'  layer part {cost_layer*area_unit:.4f} meV/um2')
print(f'  total {cost_total*area_unit:.4f} meV/um2')
print(f'thin gap {thin_nm:.1f} nm, total length:')
print(f'  ungated exchange {K_thin_bare*to_nm:.3f} nm')
print(f'  gated exchange {K_thin_gated*to_nm:.3f} nm')
print(f'smallest K(q)/(4 pi), local exchange kernel {K_q.min()*to_nm:.3f} nm')
print(f'  at q/(2kF) {q_grid[lowest]/(2*kf0):.3f}')
print(f'constant-compressibility failure q/(2kF) {q_fail/(2*kf0):.3f}')
print(f'  K/(4 pi) there with chi0(q) {K_at_fail*to_nm:.3f} nm')
print('classical crystal limit:')
for n, value in crystal.items():
    print(f'  n {n/a**2*1e14:.1e} cm^-2: L {value*to_nm:.3f} nm, '
          f'C/C_geo {4*pi*d0/value:.3f}')
print(f'  shift on halving lattice cutoff {crystal_shift*to_nm:.5f} nm')
print('neglected effects:')
print(f'  correlation length, ungated {K_corr*to_nm:.3f} nm')
print(f'  polarisation energy, exchange only {spin_hf*hartree*1e3:.4f} '
      'meV/electron')
print(f'  polarisation energy, with correlation {spin_gap*hartree*1e3:.4f} '
      'meV/electron')
print(f'  well width {well_nm:.1f} nm: Hartree length {thick_d:.3f} nm')
print(f'  thick-layer exchange length {thick_x:.3f} nm')
print(f'  thick-layer total length {thick_L:.3f} nm')
print(f'  thick-layer C/C_geo {thick_d/thick_L:.4f}')
print(f'  thickness grid shift {thick_shift:.5f} nm')
print(f'  well deformation length {deform_nm:.4f} nm')
print(f'  thermal order (kT/EF)^2 {thermal:.5f}')
print(f'  gate penetration length times kappa {gate_nm:.3f} nm')
print(f'  barrier {barrier_ev:.2f} eV: tunnel exponent '
      f'{tunnel_exponent:.1f}')
print(f'  field in gap {field:.5f} MV/cm')
print('tests ok')
```

Output:

```
inputs: mass 0.067 m_e, kappa 12.9, T 0.3 K
inputs: n 1.0e+10 cm^-2, d 50.0 nm
effective Bohr radius 10.189 nm
effective Hartree 0.010956 eV
rs 5.537; kF*d 1.253; Fermi energy 0.000357 eV
ungated sign-change density 6.214e+10 cm^-2
kinetic length 2.547 nm
exchange length, ungated -6.349 nm
exchange length, gated -6.060 nm
total length, ungated exchange 46.198 nm
total length, gated exchange 46.487 nm
geometric capacitance 0.2284 uF/cm2
total capacitance, gated exchange 0.2457 uF/cm2
C/C_geo, gated exchange 1.0756
C/C_geo from voltage minimisation 1.0756
density series with gated exchange:
  n 1.0e+09 cm^-2: L 38.676 nm, C/C_geo 1.2928
  n 5.0e+09 cm^-2: L 44.398 nm, C/C_geo 1.1262
  n 1.0e+10 cm^-2: L 46.487 nm, C/C_geo 1.0756
  n 3.0e+10 cm^-2: L 48.932 nm, C/C_geo 1.0218
  n 1.0e+11 cm^-2: L 50.547 nm, C/C_geo 0.9892
10 percent patch modulation, energy change:
  layer part -0.2466 meV/um2
  total 3.2602 meV/um2
thin gap 3.0 nm, total length:
  ungated exchange -0.802 nm
  gated exchange 4.223 nm
smallest K(q)/(4 pi), local exchange kernel 6.395 nm
  at q/(2kF) 1.000
constant-compressibility failure q/(2kF) 2.839
  K/(4 pi) there with chi0(q) 37.205 nm
classical crystal limit:
  n 1.0e+10 cm^-2: L 38.200 nm, C/C_geo 1.309
  n 1.0e+09 cm^-2: L 19.239 nm, C/C_geo 2.599
  shift on halving lattice cutoff -0.00009 nm
neglected effects:
  correlation length, ungated -1.475 nm
  polarisation energy, exchange only -0.3132 meV/electron
  polarisation energy, with correlation 0.0472 meV/electron
  well width 15.0 nm: Hartree length 48.450 nm
  thick-layer exchange length -5.355 nm
  thick-layer total length 45.642 nm
  thick-layer C/C_geo 1.0615
  thickness grid shift 0.00010 nm
  well deformation length -0.0206 nm
  thermal order (kT/EF)^2 0.00524
  gate penetration length times kappa 0.756 nm
  barrier 0.25 eV: tunnel exponent 66.3
  field in gap 0.00140 MV/cm
tests ok
```
